# Choosing a general contraction for a pseudo-atom and bounding its error: a program that tests the result

```python
# General contraction of a valence basis for the boron pseudo-atom (2s2 2p1).
# Result under test: with SCF orbitals plus natural orbitals of their complement,
#   (1) the spherical SCF energy is reproduced without error,
#   (2) delta/3 <= w <= delta,
#   (3) (E1-E0) w <= Ec-E0 <= <Q Psi|H-E0|Q Psi>/(1-w).
# delta: discarded natural occupation; w: squared norm of the discarded part Q Psi
# of the uncontracted full-CI state Psi; E0, E1: lowest two uncontracted 2P levels;
# Ec: full-CI energy in the contracted set. Hartree atomic units throughout.
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
from itertools import combinations
import numpy as np
from scipy.linalg import eigh, expm, block_diag
from scipy.special import gamma
from scipy.constants import physical_constants
from pyscf import gto, scf, fci, ao2mo

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)

# ---------- pseudopotential and primitive set ----------
titles = {"ccecp": "ccECP", "bfd": "Burkatzki-Filippi-Dolg",
          "stuttgart": "Stuttgart"}
for ecp_name in titles:
    try:
        ecp = gto.basis.load_ecp(ecp_name, "B")
    except Exception:
        continue
    if ecp and ecp[0] == 2:
        break
else:
    raise RuntimeError("no two-electron-core pseudopotential for B found")

exponents = [0.03 * 2.3 ** np.arange(7, -1, -1),
             0.03 * 2.4 ** np.arange(6, -1, -1),
             0.10 * 2.3 ** np.arange(3, -1, -1)]
n_rad = [len(z) for z in exponents]
offset = np.cumsum([0] + [n * (2 * l + 1) for l, n in enumerate(n_rad)])


def make_atom(shells):
    return gto.M(atom="B 0 0 0", basis={"B": shells}, ecp={"B": ecp},
                 spin=1, verbose=0)


def primitive_shells(lmax):
    return [[l, [float(z), 1.0]] for l in range(lmax + 1) for z in exponents[l]]


def radial_block(matrix, l):
    part = matrix[offset[l]:offset[l + 1], offset[l]:offset[l + 1]]
    return part.reshape(n_rad[l], 2 * l + 1, n_rad[l], 2 * l + 1)[:, 0, :, 0]


def rotate(tensor, columns):
    """Transform every index of a tensor with the same matrix."""
    for _ in range(tensor.ndim):
        tensor = np.tensordot(tensor, columns, axes=(0, 0))
    return tensor


atom = make_atom(primitive_shells(2))
h_ao = scf.hf.get_hcore(atom)
s_ao = atom.intor("int1e_ovlp")
eri_ao = atom.intor("int2e", aosym="s1")
S = [radial_block(s_ao, l) for l in range(3)]

# Test: the pseudopotential as a radial formula, by quadrature
x, wx = np.polynomial.legendre.leggauss(400)
t = 0.5 * (x + 1)
r, wr = 20 * t**2, 20 * t * wx
v_ecp = atom.intor("ECPscalar")
for l in range(3):
    u = np.zeros_like(r)
    for channel, terms in ecp[1]:
        if channel in (-1, l):
            for power, group in enumerate(terms):
                for term in group:
                    u += term[1] * r**(power - 2.0) * np.exp(-term[0] * r**2)
    z = exponents[l][:, None]
    R = np.sqrt(2 * (2 * z)**(l + 1.5) / gamma(l + 1.5)) * r**l * np.exp(-z * r**2)
    assert np.allclose((R * (u * r**2 * wr)) @ R.T, radial_block(v_ecp, l), atol=1e-7)

# ---------- spherically averaged SCF on radial integrals ----------
s_fun, p_fun = slice(0, offset[1]), slice(offset[1], offset[2])
ns, npr = n_rad[0], n_rad[1]
h_s, h_p = radial_block(h_ao, 0), radial_block(h_ao, 1)
ssss = eri_ao[s_fun, s_fun, s_fun, s_fun]
sspp = eri_ao[s_fun, s_fun, p_fun, p_fun].reshape(ns, ns, npr, 3, npr, 3)
spps = eri_ao[s_fun, p_fun, p_fun, s_fun].reshape(ns, npr, 3, npr, 3, ns)
g_ss = 2 * ssss - ssss.transpose(0, 3, 1, 2)                 # 2J - K
g_sp = (np.einsum("ijkmlm->ijkl", sspp)
        - 0.5 * np.einsum("ikmlmj->ijkl", spps)) / 3         # J - K/2, m average


def spherical_scf(basis_s, basis_p):
    """Columns are the allowed radial functions; returns energy, s and p orbital."""
    def lowest(f, overlap, b):
        return b @ eigh(b.T @ f @ b, b.T @ overlap @ b)[1][:, 0]

    cs, cp = lowest(h_s, S[0], basis_s), lowest(h_p, S[1], basis_p)
    ds, dp = np.outer(cs, cs), np.outer(cp, cp)
    for _ in range(400):
        f_s = h_s + np.tensordot(g_ss, ds) + np.tensordot(g_sp, dp)
        f_p = h_p + 2 * np.tensordot(ds, g_sp)
        cs, cp = lowest(f_s, S[0], basis_s), lowest(f_p, S[1], basis_p)
        new_s, new_p = np.outer(cs, cs), np.outer(cp, cp)
        change = abs(new_s - ds).max() + abs(new_p - dp).max()
        ds, dp = 0.7 * new_s + 0.3 * ds, 0.7 * new_p + 0.3 * dp
        if change < 1e-9:
            break
    else:
        raise RuntimeError("SCF did not converge")
    f_p = h_p + 2 * np.tensordot(ds, g_sp)
    energy = np.sum(ds * (2 * h_s + np.tensordot(g_ss, ds))) + np.sum(dp * f_p)
    return energy, cs, cp


e_scf, c_s, c_p = spherical_scf(np.eye(ns), np.eye(npr))


def library_rohf(mol, occupied_s, occupied_pz):
    mf = scf.ROHF(mol)
    mf.conv_tol = 1e-12
    beta = np.outer(occupied_s, occupied_s)
    energy = mf.kernel(np.array([beta + np.outer(occupied_pz, occupied_pz), beta]))
    assert mf.converged
    return energy


guess_s, guess_p = np.zeros(offset[2]), np.zeros(offset[2])
guess_s[:offset[1]], guess_p[offset[1] + 2::3] = c_s, c_p
assert abs(library_rohf(make_atom(primitive_shells(1)), guess_s, guess_p) - e_scf) < 1e-7

# ---------- orthonormal working orbitals ----------
d_tot = np.zeros_like(h_ao)
d_tot[s_fun, s_fun] = 2 * np.outer(c_s, c_s)
d_tot[p_fun, p_fun] = np.kron(np.outer(c_p, c_p), np.eye(3)) / 3
fock = (h_ao + np.einsum("pqrs,rs->pq", eri_ao, d_tot)
        - 0.5 * np.einsum("prsq,rs->pq", eri_ao, d_tot))
level, U = zip(*[eigh(radial_block(fock, l), S[l]) for l in range(3)])
T = block_diag(*[np.kron(U[l], np.eye(2 * l + 1)) for l in range(3)])
h_full = T.T @ h_ao @ T
g_full = np.ascontiguousarray(rotate(eri_ao, T).transpose(0, 2, 1, 3))
e_full = np.concatenate([np.repeat(level[l], 2 * l + 1) for l in range(3)])

# Reflection parities as bits: 1 = odd in x, 2 = odd in y, 4 = odd in z
M_PARITY = [[0], [1, 2, 4], [3, 6, 0, 5, 0]]
STATE = 4                                    # the 2P state with an open p_z shell


def parities(counts):
    return np.concatenate([np.tile(M_PARITY[l], k) for l, k in enumerate(counts)]).astype(int)


def interaction_blocks(g, parity):
    """Pair interaction for each pair parity, with the matching third orbitals."""
    n = len(parity)
    gm, pair = g.reshape(n * n, n * n), (parity[:, None] ^ parity).ravel()
    blocks = []
    for symmetry in range(8):
        pairs = np.flatnonzero(pair == symmetry)
        third = np.flatnonzero(parity == (symmetry ^ STATE))
        blocks.append((pairs, third, gm[np.ix_(pairs, pairs)]))
    return blocks


par_full = parities(n_rad)
blocks_full = interaction_blocks(g_full, par_full)
pair_full = (par_full[:, None] ^ par_full).ravel()
for symmetry in range(8):                    # different blocks do not interact
    rows = np.flatnonzero(pair_full == symmetry)[::5]
    others = g_full.reshape(len(pair_full), -1)[rows][:, pair_full != symmetry]
    assert abs(others).max() < 1e-8


# ---------- full CI for three electrons: psi[up, up; down] ----------
def apply_h(h, blocks, psi):
    """Valid for psi antisymmetric in its first two indices."""
    n = len(h)
    up, down = psi.reshape(n * n, n), psi.reshape(n, n * n)
    pair_up = np.zeros((n * n, n))
    second = np.matmul(h, psi).reshape(n, n * n)
    for pairs, third, g in blocks:
        here, there = np.ix_(pairs, third), np.ix_(third, pairs)
        pair_up[here] = g @ up[here]
        second[there] += down[there] @ g
    second = second.reshape(n, n, n)
    return pair_up.reshape(n, n, n) + psi @ h + second - second.transpose(1, 0, 2)


def full_ci(h, blocks, parity, e, n_s, n_roots=1, max_vectors=300):
    n = len(h)
    order = np.arange(n)
    independent = (((parity[:, None, None] ^ parity[:, None] ^ parity) == STATE)
                   & (order[:, None, None] < order[:, None]))
    allowed = np.flatnonzero(independent.ravel())
    denominator = (e[:, None, None] + e[:, None] + e
                   - 2 * e[0] - e[n_s + 2] + 0.2).ravel()[allowed]

    def expand(vector):
        half = np.zeros(n**3)
        half[allowed] = vector / np.sqrt(2)
        half = half.reshape(n, n, n)
        return half - half.transpose(1, 0, 2)

    def compress(tensor):
        return np.sqrt(2) * tensor.ravel()[allowed]

    trials = []
    for k in range(n_roots):
        det = np.zeros((n, n, n))
        det[0, n_s + 2 + 3 * k, 0] = 1
        trials.append(compress(det))
    V, W = np.zeros((2, max_vectors, len(allowed)))
    small, count, norms = np.zeros((max_vectors, max_vectors)), 0, []
    while count + len(trials) <= max_vectors:
        for trial in trials:
            trial = trial / np.linalg.norm(trial)
            for _ in range(3):
                trial = trial - (V[:count] @ trial) @ V[:count]
                trial = trial / np.linalg.norm(trial)
            V[count] = trial
            W[count] = compress(apply_h(h, blocks, expand(trial)))
            count += 1
            small[:count, count - 1] = V[:count] @ W[count - 1]
            small[count - 1, :count] = small[:count, count - 1]
        theta, c = np.linalg.eigh(small[:count, :count])
        trials, states, norms = [], [], []
        for k in range(n_roots):
            state = c[:, k] @ V[:count]
            residual = c[:, k] @ W[:count] - theta[k] * state
            states.append(state)
            norms.append(np.linalg.norm(residual))
            if norms[-1] > 1e-7:
                trials.append(residual / denominator)
        if not trials:
            return theta[:n_roots], [expand(state) for state in states]
    raise RuntimeError(f"full CI did not converge: residuals {norms}, "
                       f"levels {theta[:n_roots]}, vectors {count}")


(e0, e1), (psi, psi_next) = full_ci(h_full, blocks_full, par_full, e_full, n_rad[0], 2)
assert e0 < e_scf and e1 > e0

# Test: both levels are doublets with L = 1
generator = [T.T @ a @ T for a in atom.intor("int1e_cg_irxp", comp=3)]
for state in (psi, psi_next):
    quartet = state + state.transpose(1, 2, 0) + state.transpose(2, 0, 1)
    assert np.linalg.norm(quartet) < 1e-4
    l_squared = 0.0
    for a in generator:
        turned = np.tensordot(a, state, axes=1) + np.matmul(a, state) + state @ a.T
        l_squared += np.sum(turned**2)
    assert abs(l_squared - 2) < 1e-5

# ---------- one-particle density and its rotation average ----------
density = (2 * np.tensordot(psi, psi, axes=([1, 2], [1, 2]))
           + np.tensordot(psi, psi, axes=([0, 1], [0, 1])))
assert abs(np.trace(density) - 3) < 1e-10
N = []
for l in range(3):
    m = 2 * l + 1
    part = density[offset[l]:offset[l + 1], offset[l]:offset[l + 1]]
    N.append(np.einsum("imjm->ij", part.reshape(n_rad[l], m, n_rad[l], m)))
averaged = block_diag(*[np.kron(N[l], np.eye(2 * l + 1)) / (2 * l + 1) for l in range(3)])
turn_z = [expm(2 * np.pi * k / 5 * generator[2]) for k in range(5)]
cosines, weights = np.polynomial.legendre.leggauss(3)
mean = sum(a @ density @ a.T for a in turn_z) / 5
turn_y = [expm(np.arccos(c) * generator[1]) for c in cosines]
mean = sum(0.5 * w * b @ mean @ b.T for w, b in zip(weights, turn_y))
mean = sum(a @ mean @ a.T for a in turn_z) / 5
assert np.allclose(mean, averaged, atol=1e-8)
assert abs(density - averaged).max() > 0.1     # the single state is not spherical

# ---------- contraction schemes ----------
occ, ano = [], []
for l in range(3):
    val, vec = np.linalg.eigh(N[l])
    occ.append(val[::-1])
    ano.append(vec[:, ::-1])
scf_col = [U[0].T @ S[0] @ c_s, U[1].T @ S[1] @ c_p]


def kept(v, l):
    return np.trace(v.T @ N[l] @ v)


def scf_plus_ano(l, k):
    if l == 2:
        return ano[2][:, :k]
    a = scf_col[l][:, None]
    rest = np.eye(n_rad[l]) - a @ a.T
    vec = np.linalg.eigh(rest @ N[l] @ rest)[1][:, ::-1]
    return np.hstack([a, vec[:, :k - 1]])


def scf_plus_primitives(l, k):
    fixed = scf_col[l][:, None] if l < 2 else np.zeros((n_rad[l], 0))
    prim = U[l].T @ S[l]
    options = [np.linalg.qr(np.hstack([fixed, prim[:, list(pick)]]))[0]
               for pick in combinations(range(n_rad[l]), k - fixed.shape[1])]
    return max(options, key=lambda v: kept(v, l))


# Test: leading ANOs keep the most occupation; interlacing for the SCF column
for l in range(3):
    for k in (1, 2, 3):
        best = kept(ano[l][:, :k], l)
        for step in (0.01, 0.1, 1.0):
            for _ in range(30):
                noise = step * rng.standard_normal((n_rad[l], k))
                assert kept(np.linalg.qr(ano[l][:, :k] + noise)[0], l) <= best + 1e-12
for l in (0, 1):
    for k in (1, 2, 3, 4):
        lost = np.trace(N[l]) - kept(scf_plus_ano(l, k), l)
        assert occ[l][k:].sum() - 1e-10 <= lost <= occ[l][k - 1:].sum() + 1e-10


def ion_energy(h, blocks):
    """Two-electron full CI in the totally symmetric block (the 1S ion)."""
    pairs, _, g = blocks[0]
    i, j = np.divmod(pairs, len(h))
    H = (g + h[np.ix_(i, i)] * (j[:, None] == j)
         + h[np.ix_(j, j)] * (i[:, None] == i))
    return eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0]


ion_full = ion_energy(h_full, blocks_full)
ip_full = ion_full - e0


def analyse(columns):
    """Contraction error, its bounds and the SCF and ionization errors."""
    canonical, energies = [], []
    for l, v in enumerate(columns):
        if v.shape[1]:
            val, vec = np.linalg.eigh(v.T @ (level[l][:, None] * v))
            v = v @ vec
            energies.append(np.repeat(val, 2 * l + 1))
        canonical.append(np.kron(v, np.eye(2 * l + 1)))
    B = block_diag(*canonical)
    parity = parities([v.shape[1] for v in columns])
    h = B.T @ h_full @ B
    blocks = interaction_blocks(np.ascontiguousarray(rotate(g_full, B)), parity)
    (e_c,), (phi,) = full_ci(h, blocks, parity, np.concatenate(energies),
                             columns[0].shape[1])
    inside = rotate(rotate(psi, B), B.T)
    outside = psi - inside
    w = np.sum(outside**2)
    delta = 3 - sum(kept(v, l) for l, v in enumerate(columns))
    h_out = apply_h(h_full, blocks_full, outside)
    upper = (np.sum(outside * h_out) - e0 * w) / (1 - w)
    lower = (e1 - e0) * w
    error = e_c - e0
    lifted = rotate(phi, B.T)
    assert abs(error * np.sum(lifted * inside) + np.sum(lifted * h_out)) < 1e-7
    assert delta / 3 - 1e-10 <= w <= delta + 1e-10
    assert lower - 1e-9 <= error <= upper + 1e-9
    scf_error = spherical_scf(U[0] @ columns[0], U[1] @ columns[1])[0] - e_scf
    ion = ion_energy(h, blocks)
    assert ion > ion_full - 1e-9
    return dict(delta=delta, w=w, lower=lower, error=error, upper=upper,
                scf=scf_error, ip=ion - e_c - ip_full, e_c=e_c)


sizes = [(1, 1, 0), (2, 2, 1), (3, 3, 2), (4, 4, 3)]
results = {}
for size in sizes:
    results["SCF+ANO", size] = analyse([scf_plus_ano(l, k) for l, k in enumerate(size)])
    results["ANO", size] = analyse([ano[l][:, :k] for l, k in enumerate(size)])
    if size != sizes[0]:
        results["SCF+prim", size] = analyse(
            [scf_plus_primitives(l, k) for l, k in enumerate(size)])
        assert (results["SCF+ANO", size]["delta"]
                <= results["SCF+prim", size]["delta"] + 1e-10)
    assert abs(results["SCF+ANO", size]["scf"]) < 1e-9
assert results["ANO", sizes[0]]["scf"] > 1e-8   # pure ANOs do miss the SCF energy
for scheme in ("SCF+ANO", "ANO"):
    errors = [results[scheme, size]["error"] for size in sizes]
    assert all(b < a for a, b in zip(errors, errors[1:]))

# ---------- the contracted set used as an ordinary basis in library codes ----------
coef = []
for l, k in enumerate((2, 2, 1)):
    c = U[l] @ scf_plus_ano(l, k)
    coef.append(c * np.sign(c[abs(c).argmax(axis=0), np.arange(k)]))
shells = [[l] + [[float(z)] + [float(v) for v in row]
                 for z, row in zip(exponents[l], coef[l])] for l in range(3)]
unit = np.eye(8)
assert abs(library_rohf(make_atom(shells[:2]), unit[0], unit[4]) - e_scf) < 1e-7
small_atom = make_atom(shells)
val, vec = np.linalg.eigh(small_atom.intor("int1e_ovlp"))
X = vec / np.sqrt(val)
solver = fci.direct_spin1.FCI()
solver.conv_tol, solver.max_cycle = 1e-11, 200
e_library = solver.kernel(X.T @ scf.hf.get_hcore(small_atom) @ X,
                          ao2mo.kernel(small_atom, X), X.shape[1], (2, 1))[0]
assert abs(e_library - results["SCF+ANO", (2, 2, 1)]["e_c"]) < 1e-7

# ---------- output ----------
print(f"B pseudopotential: {titles[ecp_name]}, core electrons {ecp[0]}, Z_eff {atom.atom_charge(0)}")
for channel, terms in ecp[1]:
    for power, group in enumerate(terms):
        for term in group:
            label = "local" if channel < 0 else "spdf"[channel]
            print(f" U_{label}: {term[1]:.6f} r^{power - 2} exp(-{term[0]:.6f} r^2) Ha")
print("[2s2p1d] SCF+ANO: exponent (bohr^-2), coefficients of normalized primitives")
for l in range(3):
    for z, row in zip(exponents[l], coef[l]):
        print(f" {'spd'[l]} {z:10.5f} " + " ".join(f"{v:10.6f}" for v in row))
print(f"uncontracted 8s7p4d: E_SCF = {e_scf:.6f} Ha, E0(full CI) = {e0:.6f} Ha")
print(f"correlation energy = {1000 * (e0 - e_scf):.3f} mHa; E1-E0 = {e1 - e0:.5f} Ha")
for l in range(3):
    print(f"{'spd'[l]} shell occupations (electrons): " + " ".join(f"{v:.3e}" for v in occ[l][:5]))
print("1 - overlap^2 of SCF orbital and first ANO: " + ", ".join(
    f"{'sp'[l]} {1 - (scf_col[l] @ ano[l][:, 0])**2:.3e}" for l in (0, 1)))
print("scheme, size: delta (el.), w, then mHa: lower bound, error, upper bound, SCF error")
for (scheme, size), q in results.items():
    tag = "".join(f"{k}{'spd'[l]}" for l, k in enumerate(size) if k)
    print(f"{scheme:8s} {tag:6s} {q['delta']:.3e} {q['w']:.3e} {1000 * q['lower']:.4f} "
          f"{1000 * q['error']:.4f} {1000 * q['upper']:.4f} {1000 * abs(q['scf']):.5f}")
print(f"ionization energy, uncontracted: {ip_full:.6f} Ha = {ip_full * HARTREE_EV:.4f} eV")
for size in sizes:
    tag = "".join(f"{k}{'spd'[l]}" for l, k in enumerate(size) if k)
    print(f" SCF+ANO {tag}: ionization energy error {1000 * results['SCF+ANO', size]['ip']:.4f} mHa")
print("done: every assertion held")
```

Printed output:

```
B pseudopotential: ccECP, core electrons 2, Z_eff 3
 U_local: 3.000000 r^-1 exp(-31.492980 r^2) Ha
 U_local: -9.748000 r^0 exp(-8.646690 r^2) Ha
 U_local: 94.478950 r^1 exp(-22.565090 r^2) Ha
 U_s: 20.748000 r^0 exp(-4.062460 r^2) Ha
[2s2p1d] SCF+ANO: exponent (bohr^-2), coefficients of normalized primitives
 s   10.21448   0.000071   0.000238
 s    4.44108   0.002215  -0.002470
 s    1.93090  -0.170711  -0.302184
 s    0.83952   0.055929   0.325803
 s    0.36501   0.336920   1.269654
 s    0.15870   0.535184  -0.433257
 s    0.06900   0.211632  -0.873811
 s    0.03000   0.008578  -0.031334
 p    5.73309   0.018939  -0.021066
 p    2.38879   0.061575  -0.025347
 p    0.99533   0.156763  -0.203493
 p    0.41472   0.318791  -0.708630
 p    0.17280   0.402384   0.186288
 p    0.07200   0.245511   0.758183
 p    0.03000   0.026620   0.100416
 d    1.21670   0.101422
 d    0.52900   0.351281
 d    0.23000   0.510663
 d    0.10000   0.205137
uncontracted 8s7p4d: E_SCF = -2.539152 Ha, E0(full CI) = -2.612253 Ha
correlation energy = -73.101 mHa; E1-E0 = 0.22612 Ha
s shell occupations (electrons): 1.868e+00 7.097e-03 2.049e-04 1.367e-05 1.535e-06
p shell occupations (electrons): 1.090e+00 1.051e-02 7.250e-04 5.149e-05 7.676e-06
d shell occupations (electrons): 2.243e-02 3.142e-04 5.235e-05 6.963e-06
1 - overlap^2 of SCF orbital and first ANO: s 3.133e-04, p 4.792e-04
scheme, size: delta (el.), w, then mHa: lower bound, error, upper bound, SCF error
SCF+ANO  1s1p   4.251e-02 3.371e-02 7.6220 40.6734 40.9181 0.00000
ANO      1s1p   4.141e-02 3.286e-02 7.4305 40.1445 40.4436 0.74708
SCF+ANO  2s2p1d 1.409e-03 1.186e-03 0.2681 3.0475 3.1243 0.00000
ANO      2s2p1d 1.379e-03 1.161e-03 0.2625 2.9626 3.0349 0.04795
SCF+prim 2s2p1d 4.619e-03 4.029e-03 0.9111 10.8759 11.0470 0.00000
SCF+ANO  3s3p2d 1.397e-04 1.208e-04 0.0273 0.5307 0.5642 0.00000
ANO      3s3p2d 1.349e-04 1.158e-04 0.0262 0.5260 0.5547 0.00476
SCF+prim 3s3p2d 1.022e-03 9.723e-04 0.2199 3.2543 3.9886 0.00000
SCF+ANO  4s4p3d 1.874e-05 1.629e-05 0.0037 0.0938 0.1026 0.00000
ANO      4s4p3d 1.739e-05 1.497e-05 0.0034 0.0926 0.1008 0.00067
SCF+prim 4s4p3d 1.896e-04 1.828e-04 0.0413 0.8433 0.9020 0.00000
ionization energy, uncontracted: 0.301042 Ha = 8.1918 eV
 SCF+ANO 1s1p: ionization energy error -2.8756 mHa
 SCF+ANO 2s2p1d: ionization energy error -1.5050 mHa
 SCF+ANO 3s3p2d: ionization energy error -0.3150 mHa
 SCF+ANO 4s4p3d: ionization energy error -0.0488 mHa
done: every assertion held
```
